Why U on filled Zn d states cannot keep opening ZnO's gap

**Q.** My semilocal calculation of ZnO gives a gap far below the measured one. Adding a Hubbard U to the Zn d states helps. Can I keep raising U until the gap is right?

**A.** That depends on what U moves. The rotationally invariant correction, with U standing for U − J, adds to the energy, for each spin,

E_U = (U/2) Tr(n − n²),

where n is the occupation matrix of the d orbitals. Its derivative with respect to n is the added potential,

v = U(1/2 − n).

It acts only on the d part of a wavefunction. If every state with d weight is filled, completeness makes the weights of each d orbital sum to one, so n = 1 and v = −U/2. The filled shell is pushed down. Some d weight does leak into empty states through the oxygen, so n is slightly below 1.

**Q.** The gap lies between oxygen p and zinc s. Why should it notice a d shift at all?

**A.** Because the valence top is not pure p. Consider the zone centre Γ of cubic (zincblende) ZnO. Let u be the unit vector from O to one of its four Zn neighbours, and let σ and π be the p-d hoppings along and across the bond. For p_x and d_yz:

- Along the bond, p_x has component u_x and d_yz has √3 u_y u_z. This gives √3 u_x u_y u_z σ.
- Across it, p_x has the vector part x − u_x u, and d_yz is described by u_z y + u_y z. Their scalar product is −2u_x u_y u_z, which multiplies π.

At Γ the four bonds add without phases. They point along (1,1,1), (1,−1,−1), (−1,1,−1) and (−1,−1,1), so each has u_x u_y u_z = 1/(3√3). Hence

V = 4 (√3σ − 2π)/(3√3) = (4/3)(σ − 2π/√3).

The other d orbitals cancel against p_x in the bond sum. So do all d orbitals against O s. The conduction edge, made of Zn s and O s, therefore has no d weight at Γ and stays put when d moves, as long as the rest of the Hamiltonian is held fixed.

**Q.** Then how does the valence top respond?

**A.** Take two levels first, ε_p and ε_d = ε_p − Δ, with fixed coupling V. Write y for the height of the upper state above ε_p, and D = Δ + U/2 for the corrected separation. The determinant gives

y(y + D) = V²,

y = −D/2 + √(D²/4 + V²).

This y is the p-d repulsion: the filled d level below pushes the p level up. Multiplying and dividing by D/2 + √(D²/4 + V²) gives

y = V² / [D/2 + √(D²/4 + V²)] → V²/D for D ≫ |V|.

So y falls to zero, and no further. Calling its value at U = 0 δ, the gap gains δ − y(U), which never exceeds δ.

**Q.** That is the algebra. What defeats a large U physically?

**A.** It loses its grip. For a downward d shift x, first-order perturbation theory gives

dE_v/dx = −w_d,

where w_d is the d weight of the valence top. The first row of the eigenvalue equation gives c_d/c_p = y/V, so, using V² = y(y + D),

w_d = y²/(V² + y²) = y/(2y + D).

At large D this becomes V²/D². Each further shift acts through a smaller weight, and the integral of 1/D² to infinity is finite.

**Q.** Can I predict the ceiling before running any U?

**A.** Yes, within the two-level picture. The splitting between antibonding and bonding states at U = 0 is

S = 2√(Δ²/4 + V²) = 2δ + Δ.

With D = Δ, the weight formula reads w_d = δ/S. Therefore

δ = w_d S.

For half the ceiling, set y = δ/2 and equate the two expressions for V²:

δ(δ + Δ) = (δ/2)(δ/2 + Δ + U/2).

Dividing by δ/2 gives 2δ + 2Δ = δ/2 + Δ + U/2, hence

U_half = 2Δ + 3δ = 2S − δ.

Saturation is thus gradual.

**Q.** A crystal has more than two levels. Could the others undo the ceiling?

**A.** At Γ, symmetry pairs each p component with one d orbital, so one orbital |d⟩ can be treated at a time. Let |i⟩ and E_i be the uncorrected states and energies, and w_i = |⟨d|i⟩|². The shifted state ψ obeys

(E − H)ψ = v |d⟩⟨d|ψ⟩.

Projecting on ⟨i| and dividing by E − E_i,

⟨i|ψ⟩ = v ⟨i|d⟩⟨d|ψ⟩/(E − E_i).

Multiplying by ⟨d|i⟩, summing over i and cancelling ⟨d|ψ⟩, which is nonzero for a state that the shift moves, gives

Σ_i w_i/(E − E_i) = 1/v.

Between two neighbouring energies with d weight, the left side falls steadily from +∞ to −∞. There is one root there for every negative v. The valence top can therefore never sink to the uncorrected bonding level, and its fall is less than S.

For v → −∞ the sum must vanish. This is also the condition for a crystal with |d⟩ deleted: there ⟨d|ψ⟩ = 0 and (E − H)ψ = λ|d⟩ for some number λ, so the same projection gives λ Σ_i w_i/(E − E_i) = 0. The ceiling is the gap of the same Hamiltonian without its d orbitals.

**Q.** Show me numbers.

**A.** I use a zincblende tight-binding model with round parameters, not a first-principles calculation. All energies are in eV.

- Levels: O s −17, O p 0, Zn s 0.8, Zn p 10, Zn d −3.
- Nearest-neighbour hoppings: s-s −1.0; O s to Zn p 1.5; Zn s to O p 1.8, with a minus sign for u pointing from O to Zn; p-p 2.5 (σ) and −0.7 (π); O s to Zn d −0.8; p-d −1.0 (σ) and 0.45 (π).

These give V = (4/3)(−1.0 − 0.520) = −2.03 eV. The conduction edge solves

(E − 0.8)(E + 17) = (4 × 1.0)² = 16,

so E = 1.66 eV. With d deleted, O p at Γ still meets Zn p, with coupling (4/3)(2.5) + (8/3)(−0.7) = 1.47 eV. The upper valence level then solves E(E − 10) = 1.47², or E = −0.21 eV. The ceiling gap is 1.66 + 0.21 = 1.87 eV.

For finite U, I diagonalized the Hamiltonian on a 4 × 4 × 4 k mesh and iterated the d occupations to self-consistency. Both band edges stay at Γ on this mesh. The last column is the depth of the uncoupled d level (e symmetry) below the valence top.

U (eV) | gap (eV) | gain (eV) | w_d | d depth (eV)
0 | 0.82 | 0 | 0.214 | 3.8
4 | 1.14 | 0.32 | 0.117 | 5.5
8 | 1.32 | 0.50 | 0.070 | 7.3
20 | 1.56 | 0.74 | 0.023 | 13.1
40 | 1.69 | 0.87 | 0.008 | 23.0

The full gain available is 1.87 − 0.82 = 1.05 eV. The uncorrected calculation foretells it: w_d S = 0.214 × 4.89 = 1.05 eV. The half-way estimate is 2 × 4.89 − 1.05 = 8.7 eV, and the many-level sum with v = −U/2 gives the same to this precision.

**Q.** So at U = 8 eV I have not saturated?

**A.** No. You have 48% of the available gain, and the gap is still rising. The approach is slow because the remaining repulsion is, to leading order, K divided by the d shift, or 2K/U. Here K = 4.0 eV² is the squared coupling of the limiting valence state to the d shell. At U = 40 eV this gives 0.20 eV, against an actual remainder of 0.18 eV. The difference arises because the d level already starts about 3 eV down, which enlarges the denominator.

The d depth has no such ceiling: it grows nearly as U/2. From 20 to 40 eV, the gap gains 0.13 eV while the d level sinks by about 10 eV relative to the valence top.

**Q.** How do I know that p-d repulsion is the cause, and not some other effect of U?

**A.** In the model this can be tested directly, though a real calculation may contain further effects. Switch off the p-d hopping and keep everything else. The gap is then 1.87 eV at U = 0 and also at U = 8 eV. The repulsion is absent from the start, and U has nothing to remove.

**Q.** Yet U opens large gaps in magnetic oxides. Why does it keep its grip there?

**A.** There the gap can open between filled and empty states of the corrected shell itself. In mean field, U drives these apart if they sit mainly on different sites or orbitals. Take two d sites, hopping t, one electron of each spin, and opposite moments. For one spin let m = n_A − n_B, with n_A + n_B = 1. The site potentials differ by Um, so the gap is

G = √(U²m² + 4t²).

The lower, filled state has m = Um/G. For m ≠ 0 this requires G = U, which is possible when U > 2t. Without moments, m = 0 and the gap stays at 2t whatever U is. With t = 0.3 eV, the self-consistent gap is 4 eV at U = 4 eV and 8 eV at U = 8 eV. This lasts only while both edges are d states. In an oxide, a growing U can push the filled d states below oxygen p and the empty ones above the cation s level. The edges are then p and s, and the gap levels off there too. In ZnO the edges are p and s from the start, and the direct path from the added potential to the gap is an admixture that shrinks as U grows.

**Q.** Does the ceiling depend on how my code defines the d orbital?

**A.** Yes. Suppose that the projector contains a little oxygen p: d′ = cosθ d + sinθ p. The state left free of U is p′ = cosθ p − sinθ d, with energy

E′ = cos²θ ε_p + sin²θ ε_d − 2 sinθ cosθ V.

To size θ, let d′ be the atomic d state at Γ and let the atomic p state be cosθ p + sinθ d, as symmetric orthogonalization gives. Their overlap is 2 sinθ cosθ, so an overlap of 0.1 means sinθ ≈ 0.05. With V negative, the last term is then +0.20 eV. The valence top ends higher, and the full model's ceiling gain drops from 1.05 to 0.85 eV. Reversing the sign of the overlap raises it to 1.25 eV. The ceiling stays finite in both cases, but a value from one projector should not be carried to another.

**Q.** How close is all this to real ZnO?

**A.** The uncorrected model gap is in the rough range of semilocal results, and the measured gap is roughly 3.4 eV. Even at its ceiling the model lacks 1.5 eV. With the d orbitals gone, only s and p terms set the gap, so in this model a d-only correction cannot supply that remainder. The model keeps the orbital shapes fixed. In a self-consistent calculation the d density can change shape as U grows and alter the potential felt by Zn s, which can move the conduction edge although it has no d weight; that indirect effect lies outside the ceiling derived here. The s and p parameters are round and should not be read as properties of ZnO.

The projector is the largest uncertainty among those I sized. The others, for this model, are:

- **Charge feedback.** I let all Zn levels move by an assumed 5 eV per electron gained. As U grows the d shell gains a small fraction of an electron (about 0.01 at U = 8 eV) and Zn s and p lose slightly more, so with one constant for the total charge the s level sinks. That sign depends on the assumption: a stronger repulsion from the d electrons would raise it. The gain falls by 0.01 to 0.02 eV at U = 8 eV and by 0.05 to 0.06 eV at U = 2000 eV, depending on the k mesh.
- **Bond length.** If p-d hopping scales as length to the power −7/2 and all else is fixed, bonds 1% longer lower the ceiling gain by 0.06 eV.
- **Vibrations.** A harmonic Zn-O pair with a 0.20 nm bond and a 0.05 eV phonon has an rms bond change of 0.007 nm at 300 K, most of it zero-point motion. If all four bonds are taken to change together, averaging over this motion raises the ceiling gain by less than 0.03 eV. Other vibrational shifts of the band edges are left out.
- **Spin-orbit coupling.** With rough constants of 0.02 eV for O p and 0.1 eV for Zn d, the gap changes by less than 0.01 eV.

Real ZnO is normally hexagonal (wurtzite), where the conduction edge may carry some d weight. Lengthening one bond in four by 1%, with all its hoppings scaled as above, gives that edge a d weight of only 0.0007. This mimics the lower symmetry but is no wurtzite calculation. Any such weight makes U lower the conduction edge as well, which reduces the gain.

**Q.** Then how should I choose U?

**A.** Not by the gap. If the aim is to place the d states, compare their depth with photoemission, which puts them roughly 7 to 8 eV below the valence top. In this model U = 8 eV does that, with a gap of 1.3 eV. Forcing the gap higher through the same U would misplace the d shell: going from 8 to 20 eV adds 0.24 eV to the gap but sinks the d level by a further 5.8 eV.
